# Why a silicon diode's forward voltage falls by 1.8 mV/K: test program

```python
"""
Result under test: a diode with current I = Is(T) [exp(V/kT) - 1] and
Is = C T^3 exp(-Eg/kT), held at FIXED current, has the voltage slope
    dV/dT = (V - Eg)/T - 3 k,
which is -1.8 mV/K for V = 0.65 V, Eg = 1.12 eV, T = 300 K.
Symbols: V junction voltage (V), Eg gap (eV), T temperature (K),
k Boltzmann constant in eV/K (so kT in eV equals kT/q in volts).
The reference side solves the full diode equation for V by root finding
and takes finite differences; it never uses the slope formula.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq

K = k_joule / charge          # eV/K
T0, V0, EG = 300.0, 0.65, 1.12
I0 = 10e-6                    # bias current, A


def diode_current(v, t, v_ref=V0, t_ref=T0, gap=EG, gap_slope=0.0,
                  power=3.0, rec_fraction=0.0):
    """Current in A; prefactors are set so that it is I0 at (v_ref, t_ref)."""
    gap_t = gap + gap_slope * (t - t_ref)
    growth = (t / t_ref)**power * np.exp(gap / (K*t_ref) - gap_t / (K*t))
    sat = (1 - rec_fraction) * I0 / np.expm1(v_ref / (K*t_ref))
    rec = rec_fraction * I0 / np.expm1(v_ref / (2*K*t_ref))
    return (sat * growth * np.expm1(v / (K*t))
            + rec * np.sqrt(growth) * np.expm1(v / (2*K*t)))


def solved_voltage(t, **model):
    """Junction voltage at which the diode carries I0 at temperature t."""
    return brentq(lambda v: np.log(diode_current(v, t, **model) / I0),
                  0.05, 1.15, xtol=1e-15, rtol=1e-15)


def solved_slope(t=T0, h=0.5, **model):
    """Central difference of the solved voltage, mV/K."""
    return 1e3 * (solved_voltage(t + h, **model)
                  - solved_voltage(t - h, **model)) / (2*h)


def formula_slope(v=V0, t=T0, gap=EG, gap_slope=0.0, power=3.0):
    """Derived slope at fixed current, mV/K."""
    return 1e3 * ((v - gap) / t - power * K + gap_slope)


# Main result, and the same formula at other bias points
slope = formula_slope()
slope_num = solved_slope()
assert abs(slope - slope_num) < 1e-5
assert round(slope_num, 1) == -1.8
for v, t, gap in [(0.50, 300.0, 1.12), (0.80, 250.0, 1.12), (0.55, 400.0, 1.0)]:
    numeric = solved_slope(t, v_ref=v, t_ref=t, gap=gap)
    assert abs(numeric - formula_slope(v, t, gap)) < 1e-5


# Origin of T^3 exp(-Eg/kT): electron times hole density by quadrature
def log_np(t):
    def integrand(s):         # band energy is s^2, density of states ~ s
        return 2 * s**2 / (np.exp((s**2 + EG/2) / (K*t)) + 1)
    density = quad(integrand, 0, np.sqrt(40*K*t), epsabs=0, epsrel=1e-11)[0]
    return 2 * np.log(density)  # equal masses, Fermi level at midgap


np_power = T0 * (log_np(T0 + 0.5) - log_np(T0 - 0.5))
np_power_formula = 3 + EG / (K*T0)
assert abs(np_power - np_power_formula) < 1e-3

# At fixed voltage the current grows instead
growth_num = np.log(diode_current(V0, T0 + 0.05)
                    / diode_current(V0, T0 - 0.05)) / 0.1
growth_formula = -slope * 1e-3 / (K*T0)
assert abs(growth_num - growth_formula) < 1e-6

# Curvature and the closed curve V(T)
h = 5.0
curv_num = 1e6 * (solved_voltage(T0 + h) - 2*solved_voltage(T0)
                  + solved_voltage(T0 - h)) / h**2
curv = -3e6 * K / T0
assert abs(curv_num - curv) < 1e-3


def closed_voltage(t):
    return EG + t/T0 * (V0 - EG) - 3*K*t*np.log(t/T0)


hot = {}
for t in (310.0, 400.0):
    v_hot = solved_voltage(t)
    assert abs(v_hot - closed_voltage(t)) < 1e-7
    hot[t] = (v_hot, T0 + (v_hot - V0) / (slope * 1e-3))

# A recombination current with prefactor ~ sqrt(Is) leaves the slope unchanged;
# a temperature-dependent lifetime or recombination width would shift it
slope_rec = solved_slope(rec_fraction=0.2)
assert abs(slope_rec - slope) < 1e-5

# Neglected effects, illustrative inputs. At a doping of 1e17 cm^-3 the diffusion
# constant varies more weakly than 1/T and the gap narrows by only a few meV,
# so the slope of real silicon is nearer -2.1 mV/K than the combined value here
GAP_SLOPE, POWER_SHORT, NARROWING = -0.25e-3, 2.0, 0.020
slope_gap = solved_slope(gap_slope=GAP_SLOPE)
slope_power = solved_slope(power=POWER_SHORT)
slope_narrow = solved_slope(gap=EG - NARROWING)
real = dict(gap=EG - NARROWING, gap_slope=GAP_SLOPE, power=POWER_SHORT)
slope_real = solved_slope(**real)
assert abs(slope_gap - formula_slope(gap_slope=GAP_SLOPE)) < 1e-5
assert abs(slope_power - formula_slope(power=POWER_SHORT)) < 1e-5
assert abs(slope_real - formula_slope(**real)) < 1e-5
# a linear gap acts as a constant gap equal to its 0 K extrapolation
gap_zero = EG - GAP_SLOPE * T0
assert abs(solved_slope(gap=gap_zero) - slope_gap) < 1e-5

R_SERIES, R_TEMPCO = 50.0, 3e-3        # ohm, 1/K
drop = I0 * R_SERIES
slope_series = solved_slope(v_ref=V0 - drop) + 1e3 * drop * R_TEMPCO
R_THERMAL = 1e4                        # K/W
self_heating = I0 * V0 * R_THERMAL
N_I, DOPING = 1e10, 1e17               # cm^-3
injection = (N_I / DOPING)**2 * np.exp(V0 / (K*T0))
assert injection < 0.01

print(f"Bias: V = {V0:.2f} V, T = {T0:.0f} K, Eg = {EG:.2f} eV")
print(f"Bias current: {I0*1e6:.0f} uA")
print(f"k/q: {K*1e3:.5f} mV/K")
print(f"kT/q at 300 K: {K*T0*1e3:.3f} mV")
print(f"Saturation current at 300 K: {I0/np.expm1(V0/(K*T0)):.3e} A")
print(f"Relative size of the -1 term: {np.exp(-V0/(K*T0)):.2e}")
print(f"Barrier term (V-Eg/q)/T: {1e3*(V0-EG)/T0:.4f} mV/K")
print(f"Power-law term -3k/q: {-3e3*K:.4f} mV/K")
print(f"Slope, formula: {slope:.4f} mV/K")
print(f"Slope, solved diode equation: {slope_num:.4f} mV/K")
print(f"d ln(np)/d ln T, quadrature: {np_power:.3f}")
print(f"d ln(np)/d ln T, 3+Eg/kT: {np_power_formula:.3f}")
print(f"Current growth at fixed V: {100*growth_num:.2f} % per K")
print(f"Curvature, formula: {curv:.4f} uV/K^2")
print(f"Curvature, solved: {curv_num:.4f} uV/K^2")
for t, (v_hot, t_read) in hot.items():
    print(f"True T {t:.0f} K: V = {v_hot*1e3:.2f} mV")
    print(f"  one-slope reading {t_read:.2f} K, error {t_read-t:.2f} K")
print(f"Slope with 20 % recombination current ~ sqrt(Is): {slope_rec:.4f} mV/K")
print("Neglected effects (illustrative inputs, not matched to the doping below):")
print(f"Gap slope input: {GAP_SLOPE*1e3:.2f} meV/K")
print(f"  slope change {slope_gap-slope:+.3f}, slope {slope_gap:.3f} mV/K")
print(f"  gap extrapolated to 0 K: {gap_zero:.3f} eV")
print(f"Power of T {POWER_SHORT:.0f} instead of 3:")
print(f"  slope change {slope_power-slope:+.3f} mV/K")
print(f"Gap narrowing input: {NARROWING*1e3:.0f} meV")
print(f"  slope change {slope_narrow-slope:+.3f} mV/K")
print(f"Slope with these three together: {slope_real:.3f} mV/K")
print(f"  ratio to the simple slope: {slope_real/slope:.3f}")
print(f"Series resistance: {R_SERIES:.0f} ohm, {100*R_TEMPCO:.1f} % per K")
print(f"  voltage drop {drop*1e3:.2f} mV")
print(f"  slope change {1e3*(slope_series-slope):+.2f} uV/K")
print(f"Thermal resistance: {R_THERMAL:.0e} K/W")
print(f"  power {I0*V0*1e6:.2f} uW, self-heating {self_heating:.3f} K")
print(f"Intrinsic density {N_I:.0e}, doping {DOPING:.0e} cm^-3")
print(f"  injected carriers over doping: {injection:.1e}")
print("done: every assertion held")
```

Printed output:

```
Bias: V = 0.65 V, T = 300 K, Eg = 1.12 eV
Bias current: 10 uA
k/q: 0.08617 mV/K
kT/q at 300 K: 25.852 mV
Saturation current at 300 K: 1.204e-16 A
Relative size of the -1 term: 1.20e-11
Barrier term (V-Eg/q)/T: -1.5667 mV/K
Power-law term -3k/q: -0.2585 mV/K
Slope, formula: -1.8252 mV/K
Slope, solved diode equation: -1.8252 mV/K
d ln(np)/d ln T, quadrature: 46.324
d ln(np)/d ln T, 3+Eg/kT: 46.324
Current growth at fixed V: 7.06 % per K
Curvature, formula: -0.8617 uV/K^2
Curvature, solved: -0.8618 uV/K^2
True T 310 K: V = 631.71 mV
  one-slope reading 310.02 K, error 0.02 K
True T 400 K: V = 463.58 mV
  one-slope reading 402.13 K, error 2.13 K
Slope with 20 % recombination current ~ sqrt(Is): -1.8252 mV/K
Neglected effects (illustrative inputs, not matched to the doping below):
Gap slope input: -0.25 meV/K
  slope change -0.250, slope -2.075 mV/K
  gap extrapolated to 0 K: 1.195 eV
Power of T 2 instead of 3:
  slope change +0.086 mV/K
Gap narrowing input: 20 meV
  slope change +0.067 mV/K
Slope with these three together: -1.922 mV/K
  ratio to the simple slope: 1.053
Series resistance: 50 ohm, 0.3 % per K
  voltage drop 0.50 mV
  slope change -0.17 uV/K
Thermal resistance: 1e+04 K/W
  power 6.50 uW, self-heating 0.065 K
Intrinsic density 1e+10, doping 1e+17 cm^-3
  injected carriers over doping: 8.3e-04
done: every assertion held
```
